\section*{Why structural asymmetry alone does not rectify heat}

\section{The result and the belief it corrects}

Let $J(a,b)$ be the steady heat current from left to right through a junction whose left reservoir has temperature $a$ and whose right reservoir has temperature $b$. If the junction, the reservoirs and the contacts are all harmonic, then
\begin{equation}
J(a,b)=-J(b,a),
\label{eq:claim}
\end{equation}
however lopsided the structure is. Exchanging the temperatures reverses the current and leaves its size unchanged, so such a junction is not a heat diode. Rectification needs something more, and anharmonicity can supply it: a bridge with two levels and unequal contacts carries different currents in the two directions.

The contrary belief is that a lopsided structure is enough. It has a reasonable picture behind it. Suppose that the left contact is strong and the right one weak. With the left side hot, the bridge is filled vigorously and becomes hot itself; with the left side cold, it is drained vigorously and stays cool. The bridge is then in two quite different states, and it seems that the currents should differ too. The first half of this argument is correct. The second half fails for a harmonic system, and the derivation shows where.

The assumptions behind \eqref{eq:claim} are these. There are two reservoirs, with continuous spectra and no direct link between them. They start in thermal equilibrium, uncorrelated with each other. The force constants do not depend on temperature. The whole system is stable and has no undamped bound mode, so that it forgets the initial state of the junction.

\section{Harmonic motion: where temperature enters}

I set $\hbar=k_{\mathrm B}=1$, so temperatures are energies, and multiply each displacement by the square root of its mass. Let $u$ be the column of junction coordinates and $x_\alpha$ that of reservoir $\alpha=L,R$. The potential energy is
\begin{equation}
\tfrac12u^{T}Ku+\sum_\alpha\left(\tfrac12x_\alpha^{T}K_\alpha x_\alpha+u^{T}V_\alpha x_\alpha\right),
\end{equation}
with real matrices and symmetric $K$, $K_\alpha$. The Heisenberg equations are linear:
\begin{equation}
\ddot u=-Ku-\sum_\alpha V_\alpha x_\alpha,\qquad
\ddot x_\alpha=-K_\alpha x_\alpha-V_\alpha^{T}u .
\end{equation}
With time dependence $e^{-i\omega t}$, the second equation gives
\begin{equation}
x_\alpha=x_\alpha^{0}-g_\alpha V_\alpha^{T}u,\qquad
g_\alpha=[K_\alpha-(\omega+i0)^2]^{-1}.
\end{equation}
Here $x_\alpha^0$ is the motion of the uncoupled reservoir, and $+i0$ selects the response that follows its cause. The force of the reservoir on the junction is therefore
\begin{equation}
-V_\alpha x_\alpha=f_\alpha+\Sigma_\alpha u,\qquad
f_\alpha=-V_\alpha x_\alpha^0,\quad \Sigma_\alpha=V_\alpha g_\alpha V_\alpha^{T}.
\end{equation}
The first part is thermal agitation, the second the reservoir's reaction to the junction. Inserting both into the first equation of motion gives
\begin{equation}
u=G(f_L+f_R),\qquad G=[K-\omega^2-\Sigma_L-\Sigma_R]^{-1}.
\end{equation}
Only force constants appear in $G$. Temperature can enter through $f_\alpha$ alone.

To find how, take one reservoir mode of frequency $\Omega$, coupled to the junction through a vector $v$. Its symmetrized position correlation is $(n_\alpha+\frac12)\cos(\Omega t)/\Omega$, where $n_\alpha(\omega)=1/(e^{\omega/T_\alpha}-1)$. For $\omega>0$ the Fourier transform of the force correlation is
\begin{equation}
vv^{T}\,(n_\alpha+\tfrac12)\,\frac{\pi}{\Omega}\,\delta(\omega-\Omega).
\end{equation}
The same mode contributes to $\Gamma_\alpha=2\,\mathrm{Im}\,\Sigma_\alpha$ the amount
\begin{equation}
2vv^{T}\,\mathrm{Im}\frac{1}{\Omega^2-(\omega+i0)^2}
=2\pi vv^{T}\delta(\Omega^2-\omega^2)=vv^{T}\frac{\pi}{\Omega}\delta(\omega-\Omega).
\end{equation}
Summing over modes, the force spectrum is
\begin{equation}
S_\alpha=\Gamma_\alpha\,(n_\alpha+\tfrac12).
\label{eq:noise}
\end{equation}

\section{The current}

In the steady state the mean contact energy $\langle u^{T}V_Lx_L\rangle$ is constant, so the energy lost by the left reservoir equals the work it does on the junction:
\begin{equation}
J=\langle\dot u^{T}(f_L+\Sigma_Lu)\rangle .
\end{equation}
In frequency space $\dot u^\dagger=i\omega u^\dagger$. Negative frequencies contribute the complex conjugate of positive ones, which doubles the real part:
\begin{equation}
J=-\int_0^\infty\frac{d\omega}{\pi}\,\omega\,\mathrm{Im}\,\mathrm{Tr}\left[S_LG^\dagger+\Sigma_LG(S_L+S_R)G^\dagger\right].
\end{equation}
The two reservoirs are uncorrelated, so no cross terms appear.

In the first term, $S_L$ is real and $G$ is symmetric, hence $\mathrm{Im}\,\mathrm{Tr}\,S_LG^\dagger=-\mathrm{Tr}\,S_L\,\mathrm{Im}\,G$. In the second, $G(S_L+S_R)G^\dagger$ is Hermitian; its trace with $\mathrm{Re}\,\Sigma_L$ is real and drops out, leaving the part with $\mathrm{Im}\,\Sigma_L=\Gamma_L/2$. Thus
\begin{equation}
J=\int_0^\infty\frac{d\omega}{\pi}\,\omega\left\{\mathrm{Tr}\,S_L\,\mathrm{Im}\,G-\tfrac12\mathrm{Tr}\,\Gamma_LG(S_L+S_R)G^\dagger\right\}.
\label{eq:balance}
\end{equation}
The first term is the power absorbed from the left agitation, the second the power returned to the left reservoir. They are related by
\begin{equation}
G-G^\dagger=G\left[(G^\dagger)^{-1}-G^{-1}\right]G^\dagger=iG(\Gamma_L+\Gamma_R)G^\dagger,
\end{equation}
which means $\mathrm{Im}\,G=\frac12G(\Gamma_L+\Gamma_R)G^\dagger$. With \eqref{eq:noise}, the braces in \eqref{eq:balance} become
\begin{align}
&\tfrac12(n_L+\tfrac12)\mathrm{Tr}\,\Gamma_LG(\Gamma_L+\Gamma_R)G^\dagger
-\tfrac12(n_L+\tfrac12)\mathrm{Tr}\,\Gamma_LG\Gamma_LG^\dagger\nonumber\\
&\quad-\tfrac12(n_R+\tfrac12)\mathrm{Tr}\,\Gamma_LG\Gamma_RG^\dagger
=\tfrac12(n_L-n_R)\,\mathrm{Tr}\,\Gamma_LG\Gamma_RG^\dagger .
\end{align}
The left--left terms cancel, and so do the zero-point halves. The result is
\begin{equation}
J=\int_0^\infty\frac{d\omega}{2\pi}\,\omega\,\mathcal T(\omega)\,[n_L(\omega)-n_R(\omega)],\quad
\mathcal T=\mathrm{Tr}\,\Gamma_LG\Gamma_RG^\dagger .
\label{eq:landauer}
\end{equation}
Exchanging the temperatures changes the sign of the bracket and nothing else, which proves \eqref{eq:claim}. Asymmetry does shape $\mathcal T$, but the same $\mathcal T$ serves both directions. No weak-coupling or small-bias approximation was made.

\section{A lopsided harmonic junction in numbers}

Take two different chains of atoms. In mass-weighted form each has diagonal force constant $2k$ and neighbour coupling $-k$, with $k_L=9.00\times10^{-4}$ and $k_R=6.25\times10^{-4}\,\mathrm{eV^2}$. Between them sit two sites with $K_{11}=1.225\times10^{-3}$, $K_{22}=7.84\times10^{-4}$ and $K_{12}=-3.24\times10^{-4}\,\mathrm{eV^2}$. The end atom of the left chain couples to both sites, with constants $-4.00\times10^{-4}$ and $-1.00\times10^{-4}\,\mathrm{eV^2}$; that of the right chain couples to the second site alone, with $-2.25\times10^{-4}\,\mathrm{eV^2}$. These are round model values.

The current can be found without \eqref{eq:landauer}. Give each chain 400 atoms, start each at its own temperature, and propagate all position and momentum correlations through the normal modes of the complete system. The power delivered by the left chain is read after 9.87 ps, before any reflection from the far ends has returned. With reservoirs at 0.040 and 0.020 eV it is $47.20\,\mathrm{eV/ns}$ when the left side is hot and $-47.20\,\mathrm{eV/ns}$ when it is cold. Numerical integration of \eqref{eq:landauer} gives the same two values.

The transmission varies strongly with energy: $\mathcal T$ is 0.43 at 0.020 eV, 0.28 at 0.030 eV and 0.05 at 0.040 eV. This selectivity affects the size of the current without giving it a preferred direction.

\section{One bridge mode, weakly coupled}

To see what anharmonicity changes, consider a bridge with a single coordinate $u=(a+a^\dagger)/\sqrt{2\omega_0}$ and weak contacts. The coupling is $-uf_\alpha$. By the golden rule, the rate from level $m$ to $m+1$ is the squared matrix element $(m+1)/(2\omega_0)$ times the part of the force spectrum that supplies energy $\omega_0$, which is $\Gamma_\alpha(\omega_0)n_\alpha(\omega_0)$. The reverse process has $n_\alpha+1$ in place of $n_\alpha$. Hence
\begin{equation}
w^\alpha_{m\to m+1}=(m+1)\gamma_\alpha n_\alpha,\quad
w^\alpha_{m+1\to m}=(m+1)\gamma_\alpha(n_\alpha+1),\quad
\gamma_\alpha=\frac{\mathrm{Im}\,\Sigma_\alpha(\omega_0)}{\omega_0}.
\end{equation}
From here on $n_\alpha$ means $n_\alpha(\omega_0)$. The rates hold to leading order in the coupling, when $\gamma_\alpha$ is small compared with $\omega_0$, the temperatures and the scale on which $\Gamma_\alpha$ varies. Coherences between levels oscillate at multiples of $\omega_0$ and average out of the population equations at this order.

Now keep the lowest $N$ levels and discard the rest. For $N=2$ this is a two-level bridge; for $N\to\infty$ it is the harmonic oscillator. The truncation is a model of anharmonicity, not the potential of a particular molecule, but it varies the anharmonicity while the contacts stay fixed. With populations $p_m$, the current from the left is
\begin{equation}
J_L=\omega_0\gamma_L\sum_{m=0}^{N-2}(m+1)\left[n_Lp_m-(n_L+1)p_{m+1}\right].
\end{equation}
Let $B=\sum_m m\,p_m$ be the mean number of quanta. Then $\sum_{m=0}^{N-2}(m+1)p_{m+1}=B$. The other sum lacks its last term, because the top level cannot absorb:
\begin{equation}
\sum_{m=0}^{N-2}(m+1)p_m=B+1-Np_{N-1}\equiv B+A .
\end{equation}
So $J_L=\omega_0\gamma_L(n_LA-B)$, and likewise $J_R=\omega_0\gamma_R(n_RA-B)$. Stationarity, $J_L+J_R=0$, requires
\begin{equation}
B=A\bar n,\qquad \bar n=\frac{\gamma_Ln_L+\gamma_Rn_R}{\gamma_L+\gamma_R},
\end{equation}
and since $n_L-\bar n=\gamma_R(n_L-n_R)/(\gamma_L+\gamma_R)$,
\begin{equation}
J=\omega_0\frac{\gamma_L\gamma_R}{\gamma_L+\gamma_R}\,(n_L-n_R)\,A,\qquad A=1-Np_{N-1}.
\label{eq:ladder}
\end{equation}

Everything except $A$ is antisymmetric under exchange of the temperatures. To find $A$, note that no net probability flows between neighbouring levels of a ladder in its steady state. Therefore $p_{m+1}/p_m=r=\bar n/(\bar n+1)$, and normalization gives
\begin{equation}
p_{N-1}=\frac{1}{1+r^{-1}+\dots+r^{-(N-1)}} .
\end{equation}
For the full oscillator $Np_{N-1}\to0$ because $r<1$, so $A=1$: absorption and stimulated emission both grow with the filling of the bridge, and their difference does not depend on it. This is where the tempting picture fails. The bridge is indeed fuller in one direction, and the current $J_L=\omega_0\gamma_L(n_L-B)$ does depend on its filling $B=\bar n$, but only linearly. If $n_h$ and $n_c$ are the hot and cold occupations, the fillings $B$ with the left side hot and $B'$ with it cold add up to $n_h+n_c$. Hence $n_h-B=B'-n_c$, and the two currents have the same size.

For finite $N$, $p_{N-1}$ rises with $r$, so $A$ falls as $\bar n$ grows. The filling now also changes $A$, because a fuller ladder has less room to absorb. Exchanging the temperatures changes $\bar n$ by an amount proportional to $(\gamma_L-\gamma_R)(n_L-n_R)$. Within this model, every finite ladder with unequal contacts rectifies, and none with equal contacts does. Anharmonicity without asymmetry is therefore not sufficient either. In this truncated ladder the larger current flows when the strongly coupled side is cold, since the bridge is then emptier. That direction is a property of the truncation, not of anharmonic bridges in general.

\section{The two-level bridge}

For $N=2$, $p_1=\bar n/(1+2\bar n)$ and $A=1/(1+2\bar n)$, so \eqref{eq:ladder} becomes
\begin{equation}
J=\frac{\omega_0\gamma_L\gamma_R(n_L-n_R)}{\gamma_L(1+2n_L)+\gamma_R(1+2n_R)} .
\end{equation}
Call the current forward when the left side is hot. With $n_h$ and $n_c$ for the hot and cold occupations, the ratio of reverse to forward magnitude is
\begin{equation}
\mathcal R=\frac{\gamma_L(1+2n_h)+\gamma_R(1+2n_c)}{\gamma_L(1+2n_c)+\gamma_R(1+2n_h)} .
\label{eq:ratio}
\end{equation}

For numbers, attach one site with $\omega_0=0.030$ eV to the end atoms of the same two chains, with coupling constants of magnitude $v_L=1.00\times10^{-4}$ and $v_R=2.50\times10^{-5}\,\mathrm{eV^2}$. The end response of a semi-infinite chain follows from the fact that removing its first atom leaves the same chain: $g=1/(2k-\omega^2-k^2g)$. Writing $\omega^2=2k(1-\cos q)$ turns this into $k^2g^2-2kg\cos q+1=0$, whose causal root is $g=e^{iq}/k$. Hence $\gamma=v^2\sin q/(k\omega_0)$. At $\omega_0$, $\cos q$ is 0.50 on the left and 0.28 on the right, which gives
\begin{equation}
\gamma_L=3.21\times10^{-4}\ \mathrm{eV},\qquad \gamma_R=3.20\times10^{-5}\ \mathrm{eV}.
\end{equation}

At 0.040 and 0.020 eV the occupations are $n_h=0.895$ and $n_c=0.287$. For the full oscillator, \eqref{eq:ladder} with $A=1$, divided by $\hbar$, gives $0.806\,\mathrm{eV/ns}$ in either direction. Integrating \eqref{eq:landauer} for the same bridge gives a value 0.03\% lower; with both rates reduced tenfold the difference is 0.003\%, as expected of a leading-order result.

The mean filling parameter is
\begin{equation}
\bar n=\frac{10.02\times0.895+0.287}{11.02}=0.840
\end{equation}
with the left side hot, and 0.342 with it cold. For the oscillator $A=1$ in both cases. For the two-level bridge $A=1/(1+2\times0.840)=0.373$ in the first case and 0.594 in the second. Its currents are
\begin{align}
\text{left hot:}\quad &0.806\times0.373=0.301\ \mathrm{eV/ns}\quad(48.2\ \mathrm{pW}),\\
\text{left cold:}\quad &0.806\times0.594=0.479\ \mathrm{eV/ns}\quad(76.7\ \mathrm{pW}),
\end{align}
the second flowing from right to left. Their ratio is $\mathcal R=1.59$.

Restoring the discarded levels removes the effect. Solving the rate equations for 3, 4, 6 and 10 levels gives ratios of 1.36, 1.21, 1.06 and 1.005; with 60 levels the ratio is 1 to six decimals. The reservoirs, contacts and temperatures are the same throughout, so the asymmetry of the structure is present in every case. What disappears is the anharmonicity. A short ladder is an extreme case of it. For a smooth, weakly anharmonic potential the same golden-rule treatment, with rates between all eigenstates and the same chains, contacts and temperatures, gives a far smaller effect whose direction depends on the potential: adding $0.02\,\omega_0^3u^4$ to the oscillator gives a ratio of 1.03, and a Morse potential with anharmonicity constant $x_e=0.01$ gives 0.997.

\section{How large the effect can be}

At fixed temperatures $\mathcal R$ increases with $\gamma_L/\gamma_R$, and for $\gamma_L\gg\gamma_R$ it approaches
\begin{equation}
\mathcal R_\infty=\frac{1+2n_h}{1+2n_c},
\end{equation}
which is 1.77 here. When both temperatures are far above $\omega_0$, $1+2n\approx2T/\omega_0$ and the limit becomes $T_h/T_c$. This limit comes from the saturation of a bridge with finitely many levels. A quartic oscillator, which keeps all its levels, behaves oppositely when $\Gamma_\alpha\propto\omega$: its ratio falls toward 1 as both temperatures rise. When both are far below $\omega_0$, the occupations vanish and the rate equations give $\mathcal R\to1$: a bridge that is almost always in its ground state does not saturate. At fixed coupling, however, these equations cannot be followed to arbitrarily low temperature. The resonant current they describe falls exponentially, and heat carried by phonons far below $\omega_0$, which is of higher order in the coupling and is left out here, eventually exceeds it.

The effect also disappears at small bias. Subtracting 1 from \eqref{eq:ratio} and expanding about the mean temperature $T$, with $\delta=T_h-T_c$, gives
\begin{equation}
\mathcal R-1\approx2\,\frac{\gamma_L-\gamma_R}{\gamma_L+\gamma_R}\,\frac{n'(T)}{1+2n(T)}\,\delta .
\end{equation}
About $T=0.030$ eV and for a bias of 0.002 eV, this estimate is 0.046, while \eqref{eq:ratio} itself gives $\mathcal R-1=0.048$; for half that bias both give 0.023. Since the current is itself proportional to $\delta$, the difference between the two directions is of order $\delta^2$. The linear thermal conductance of this bridge has no preferred direction.

\section{What ``harmonic'' must cover}

The theorem concerns the whole system, and a harmonic bridge alone does not secure it. Suppose that an oscillator bridge is weakly coupled to reservoirs made of many two-level systems. Upward rates are proportional to their excited fraction $p_e$ and downward rates to their ground fraction $p_g$. The role of $\gamma_\alpha$ is then played by
\begin{equation}
c_\alpha(p_g-p_e)=c_\alpha\tanh\frac{\omega_0}{2T_\alpha},
\end{equation}
where $c_\alpha$ measures the contact. With $t_h$ and $t_c$ for the hot and cold values of the hyperbolic tangent, the factor $\gamma_L\gamma_R/(\gamma_L+\gamma_R)$ has the same numerator $c_Lc_Rt_ht_c$ in both directions. Its denominator is $c_Lt_h+c_Rt_c$ in one and $c_Lt_c+c_Rt_h$ in the other. These differ when $c_L\neq c_R$, so the device rectifies although its bridge is harmonic; the anharmonicity sits in the reservoirs. Since $t_h<t_c$, the larger current here flows when the strongly coupled side is hot, opposite to the truncated ladder: for $c_L=10c_R$ and the temperatures used above, the ratio of reverse to forward current is 0.63.

The proof also lapses if the force constants are effective ones that change with temperature, because $\mathcal T$ may then differ between the two arrangements, and if a third reservoir can exchange heat with the junction, because \eqref{eq:landauer} balances two reservoirs only. Within the stated assumptions, asymmetry can change how much heat a harmonic junction carries, but it cannot make that amount depend on direction.

Numbers in the example were calculated in double precision.
